The prefactor of direct tunnelling through a thick rectangular barrier

**Problem**

In a gate stack, the insulator between channel and gate can be thin enough for electrons to tunnel directly from one side to the other. The simplest model of this process is one-dimensional: a rectangular barrier of height V0 and thickness d lies between two identical electrodes. There is no bias, the electron arrives at normal incidence, and its effective mass m is the same in the electrodes and in the barrier. Its energy E and the height V0 are both measured from the band bottom of the electrodes. Take E = 1 eV and V0 = 3 eV. These are model values: electrons in a silicon channel lie much closer to the band bottom, typically within about 0.2 eV, and the section on mass shows what that does to the result.

A quick estimate of the transmission probability T is the bare exponential exp(−2κd), where κ is the decay constant of the wave function in the barrier.

(a) Obtain this estimate by scaling, and find what scaling leaves undetermined.

(b) Solve the problem exactly. Show that for a thick barrier T is larger than the bare exponential by a factor of about 3.56, whatever the value of the uniform mass.

(c) Find how thick "thick" must be, where the factor comes from, and under which conditions it changes or drops below one.

**First estimate by scaling**

For a stationary state the Schrödinger equation reads, inside the barrier,

ψ'' = κ²ψ, κ² = 2m(V0 − E)/ħ²,

and in the electrodes

ψ'' = −k²ψ, k² = 2mE/ħ².

Measure length in units of 1/κ by setting ξ = κx. The equations become d²ψ/dξ² = ψ in the barrier and d²ψ/dξ² = −(k²/κ²)ψ outside it. The barrier has thickness κd in these units. Since

k²/κ² = E/(V0 − E),

the mass has disappeared except through κd. The transmission can therefore depend on two numbers, E/V0 and κd.

In a thick barrier, the wave that enters from the left decays as exp(−κx). Its amplitude at the far side is reduced by exp(−κd) and its density by exp(−2κd). Because the equation is linear, the transmitted amplitude is proportional to the amplitude that arrives there. Hence

T ≈ f(E/V0) exp(−2κd) for κd ≫ 1.

Scaling gives the exponential but not the function f. The bare exponential amounts to setting f = 1.

For a numerical value, take the free-electron mass, for which ħ²/(2m) = 0.0381 eV nm². Then

κ = √(2 eV / 0.0381 eV nm²) = 7.245 nm⁻¹.

At d = 1 nm the exponent is 2κd = 14.49, and the estimate is T ≈ 5.09 × 10⁻⁷.

**Exact solution**

Let the barrier occupy 0 < x < d, and let a wave of unit amplitude arrive from the left:

x < 0: ψ = exp(ikx) + r exp(−ikx)
0 < x < d: ψ = C exp(−κx) + D exp(κx)
x > d: ψ = t exp(ik(x − d))

The phase of t is counted from the exit face, which has no effect on |t|². No wave arrives from the right. The probability current is j = (ħ/m) Im(ψ*ψ'). It equals ħk/m for the incident wave and (ħk/m)|t|² for the transmitted one. The two electrodes have the same k and m, so T = |t|².

With a uniform mass, ψ and ψ' are continuous at both faces. At x = d this requires

C exp(−κd) + D exp(κd) = t,
−C exp(−κd) + D exp(κd) = (ik/κ) t,

where the second line has been divided by κ. Half the difference and half the sum of these lines give

C = (t/2)(1 − ik/κ) exp(κd),
D = (t/2)(1 + ik/κ) exp(−κd). (1)

At x = 0 the conditions are

1 + r = C + D,
ik(1 − r) = κ(D − C).

Divide the second by ik, using 1/i = −i, to get 1 − r = (iκ/k)(C − D). Adding this to the first removes r:

2 = C(1 + iκ/k) + D(1 − iκ/k). (2)

Now insert (1) into (2). The two products needed are

(1 − ik/κ)(1 + iκ/k) = 1 + iκ/k − ik/κ + 1 = 2 + iδ,
(1 + ik/κ)(1 − iκ/k) = 1 − iκ/k + ik/κ + 1 = 2 − iδ,

with δ = κ/k − k/κ. Therefore

2 = (t/2)[(2 + iδ) exp(κd) + (2 − iδ) exp(−κd)]
  = t[2 cosh κd + iδ sinh κd],

and, after division by 2t,

1/t = cosh κd + (iδ/2) sinh κd.

The real and imaginary parts are now separate, so the squared modulus is

1/T = cosh²κd + (δ²/4) sinh²κd
    = 1 + (1 + δ²/4) sinh²κd,

where cosh² = 1 + sinh² has been used. The bracket simplifies because

4 + δ² = 4 + (κ/k)² − 2 + (k/κ)² = (κ/k + k/κ)² = (k² + κ²)²/(k²κ²).

Both k² and κ² carry the factor 2m/ħ², which cancels. With k² ∝ E, κ² ∝ V0 − E and k² + κ² ∝ V0, the result is

1/T = 1 + V0² sinh²(κd) / [4E(V0 − E)]. (3)

This holds for any thickness and for 0 < E < V0 within the stated model.

**The ratio to the bare exponential**

Write y = exp(−2κd) for the bare exponential and F = T/y for the ratio sought. The hyperbolic sine is

sinh²κd = [exp(κd) − exp(−κd)]²/4 = (1 − y)²/(4y).

Define

A = 16E(V0 − E)/V0². (4)

The coefficient of sinh² in (3) is then 4/A, so that

1/T = 1 + (1 − y)²/(Ay).

Multiplication by y gives 1/F = y + (1 − y)²/A, or

F = A/[1 + (A − 2)y + y²]. (5)

For a thick barrier y → 0 and F → A. With the given energies,

A = 16 × 1 × 2/3² = 32/9 ≈ 3.56.

This is the function f that scaling left open. The comparison is one of ratios: T is 3.56 times the bare exponential, so the excess relative to the exponential is 2.56. The difference of the two probabilities itself tends to zero as d grows, because both do.

Equation (5) also describes the approach to the limit. Here A − 2 = 14/9 is positive, so the denominator falls steadily as y goes from 1 to 0, that is, as d grows from zero. It starts at A and ends at 1. The ratio therefore rises steadily from 1 to 32/9 and remains below 32/9 at every finite thickness.

**Where the factor comes from**

The thick-barrier limit separates into one contribution from each face. By (1), |D/C| = exp(−2κd), so D can be dropped at the entrance. Equation (2) then gives

C = 2/(1 + iκ/k) = 2k/(k + iκ),

and the density at the entrance, relative to that of the incident wave, is

|ψ(0)|² ≈ |C|² = 4k²/(k² + κ²) = 4E/V0 = 4/3.

The density differs from one because the incident and reflected waves overlap. In this limit r = C − 1 = (k − iκ)/(k + iκ) has modulus one, and the phase of r sets the density at the face. It could lie anywhere from 0, for a node, to 4, for an antinode.

At the exit, D cannot be dropped. By (1), the terms C exp(−κd) and D exp(κd) have equal magnitudes there. Solving the first line of (1) for t gives

t = 2C exp(−κd)/(1 − ik/κ),
|t|² = |C|² exp(−2κd) × 4κ²/(k² + κ²).

The last factor equals 4(V0 − E)/V0 = 8/3. It compares the true density at the exit with the density of the decaying term alone. The product of the two factors is

(4/3) × (8/3) = 32/9,

in agreement with (4). The bare exponential keeps the decay between the faces and replaces both interface factors by one.

The growing term is also needed for the current. Inside the barrier,

Im(ψ*ψ') = κ Im(C*D − CD*) = 2κ Im(C*D),

since the terms in |C|² and |D|² are real. A decaying exponential alone carries no current. Inserting (1) gives C*D = (|t|²/4)(1 + ik/κ)², whose imaginary part is |t|²k/(2κ). The current is thus (ħ/m)k|t|², the same as behind the barrier.

**Comparison of the estimate and the exact result**

The following values are for the free-electron mass. T was obtained by integrating the Schrödinger equation numerically from the exit face back to the entrance and reading off the incident amplitude, without use of (3).

d = 0.05 nm: T = 0.866, exponential 0.485, ratio 1.79
d = 0.10 nm: T = 0.588, exponential 0.235, ratio 2.50
d = 0.20 nm: T = 0.180, exponential 0.0551, ratio 3.27
d = 0.50 nm: T = 2.53 × 10⁻³, exponential 7.14 × 10⁻⁴, ratio 3.55
d = 1.00 nm: T = 1.81 × 10⁻⁶, exponential 5.09 × 10⁻⁷, ratio 3.56
d = 2.00 nm: T = 9.22 × 10⁻¹³, exponential 2.59 × 10⁻¹³, ratio 3.56

These transmissions were tested against (3), and the ratios against (5), to a relative tolerance of 10⁻⁶. The two interface factors, read from the integrated wave at d = 2 nm, are 1.3333 and 2.6667, as derived. The smallest thicknesses are below atomic spacings and serve to show the mathematics of the model, not a real film.

To say when a barrier is thick, ask for F = 0.99A. By (5) this means

y² + (14/9)y = 1/0.99 − 1 = 0.0101.

The positive root is y = 0.00647, hence 2κd = 5.04 and d = 5.04/(2 × 7.245 nm⁻¹) = 0.348 nm. Beyond this thickness the constant factor is accurate to better than 1% of its limit. For another uniform mass the condition 2κd = 5.04 is unchanged, while the thickness scales as 1/√m. The condition does depend on E/V0. By (5) the relative deviation of F from A is about (2 − A)y for small y, so the 1% threshold never lies above 2κd ≈ 5.3, and for A < 2 the ratio overshoots A and approaches it from above.

In the opposite limit, κd ≪ 1, the two results differ in form. Equation (3) gives 1/T ≈ 1 + V0²κ²d²/[4E(V0 − E)], so the exact transmission falls from one quadratically in d. The bare exponential falls linearly, as 1 − 2κd. To first order the ratio is F ≈ 1 + 2κd, which explains why it starts to rise at once.

The factor can also be expressed as a length. Setting A exp(−2κd) = exp(−2κ(d − Δ)) gives

Δ = ln A/(2κ) = 0.0875 nm.

The bare exponential would reproduce the thick-barrier transmission if the barrier were thinned by about 0.09 nm. This length is for the free-electron mass and scales as 1/√m; for a uniform mass of 0.4 it is 0.14 nm. An error of this size in the thickness matters as much as leaving out the prefactor. On the other hand, the prefactor does not affect the slope of ln T against d, which is −2κ for a thick barrier in either description. A fit of that slope at fixed energy cannot reveal whether the prefactor was included.

**When the factor changes**

*Energy.* With ε = E/V0, equation (4) reads A = 16ε(1 − ε). It has its maximum, A = 4, at ε = 1/2. The condition A = 1 is

ε² − ε + 1/16 = 0, ε = (1 ± √3/2)/2.

For V0 = 3 eV these energies are 0.201 eV and 2.799 eV. Between them the exact transmission of a thick barrier exceeds the bare exponential; outside them it is smaller. At E = 0.1 eV and d = 2 nm the numerical ratio is 0.516. The interface factors show why: as E → 0 the entrance factor 4E/V0 vanishes, since the wave develops a node at the face, while the exit factor cannot exceed 4. As E → V0 it is the exit factor 4(V0 − E)/V0 that vanishes.

The word "thick" matters here. From (5), F > 1 requires 1 + (A − 2)y + y² < A, which factorizes as

(y − 1)(y − 1 + A) < 0.

Since y < 1 for d > 0, the condition is y > 1 − A. For A ≥ 1 it is met at every positive thickness. For A < 1 it is met while the barrier is thin enough, and the ratio falls below one once exp(−2κd) < 1 − A. A slow electron can thus have F > 1 for a thin barrier and F < 1 for a thick one.

Close to the barrier top, κ becomes small and a given film may no longer be thick. At E → V0 with d fixed, sinh²κd → κ²d², and (3) becomes

1/T → 1 + κ²d²V0²/[4E(V0 − E)] → 1 + k²d²/4,

because κ²/(V0 − E) = k²/E. The bare exponential tends to one in this limit. The thick-barrier formula A exp(−2κd) would give zero, which is wrong at fixed d: it requires κd ≫ 1, and that condition has been lost.

*Reference level for the height.* The number 3.56 assumes that 3 eV is measured from the electrode band bottom, so the electron lies 2 eV below the barrier top. If instead the barrier top lies 3 eV above the electron's own energy, then V0 = 4 eV and

A = 16 × 1 × 3/4² = 3.

The numerical ratio at d = 2 nm is 3.00. Since κ also changes, the exponential must be computed with the same convention.

*Mass.* A uniform mass changes κ, and with it T, but not A. With m equal to 0.4 free-electron masses throughout, the ratio at d = 3 nm is again 3.56. The situation is different when the electrode mass m1 and the barrier mass m2 are unequal. In the usual effective-mass model the continuous quantities are then ψ and ψ'/m, which keeps the current (ħ/m) Im(ψ*ψ') continuous. Each slope in the matching conditions is divided by its local mass, so κ/k is replaced by

ρ = (κ/m2)/(k/m1),

while the exponents keep κ = √(2m2(V0 − E))/ħ. The algebra leading to (3) is otherwise the same and gives

1/T = 1 + (1/4)(ρ + 1/ρ)² sinh²κd.

For a thick barrier sinh²κd → exp(2κd)/4, and the ratio to the bare exponential tends to

16/(ρ + 1/ρ)² = 16s/(1 + s)²,
s = ρ² = (V0 − E)m1/(E m2).

The last form follows from κ²/k² = m2(V0 − E)/(m1E), multiplied by m1²/m2². Equal masses give s = 2 and return 32/9. If the barrier mass is half the electrode mass, s = 4 and the factor is 64/25 = 2.56, which the numerical integration confirms at d = 2 nm. The lighter barrier mass lowers the prefactor here, but it also lowers κ and so raises the exponential. With inputs closer to silicon on SiO2, namely V0 = 3.1 eV, E = 0.1 eV and m2 = 0.5, the formula gives s = 55 and a factor 0.28 for the longitudinal electrode mass m1 = 0.916, and s = 11.4 and a factor 1.19 for the transverse mass m1 = 0.19. The value 3.56 should therefore not be carried over to such a stack.

*Shape of the barrier.* In a gate stack under bias the barrier top is tilted, and a second insulating layer with a different barrier height adds a step. The decay constant then depends on position, the two electrodes may have different wave numbers, and (3) no longer applies. The value 32/9 belongs to the rectangular barrier with identical electrodes. It also requires abrupt faces, sharp on the scale 1/κ ≈ 0.14 nm. For a general profile the bare exponential becomes exp(−2∫κ dx), taken over the region where V(x) > E. A tilted barrier with abrupt faces keeps a prefactor of similar size. Smoothly graded faces move it toward one: for the energies and mass used here and tanh-shaped edges, it is about 2.0 for a 10–90% edge width of 0.22 nm and about 1.4 for 0.55 nm. Its value has to be found from the actual profile.

The numerical output lists the main computed values.

Values computed for the example and the checks

```
Electron energy E = 1.0 eV
Barrier height V0 = 3.0 eV
Mass = 1 free-electron mass, electrodes and barrier
hbar^2/(2 m_e) = 0.038100 eV nm^2
Wave number k = 5.1232 1/nm
Decay constant kappa = 7.2453 1/nm
Limit A from formula = 3.5556 (dimensionless)
Integrated wave: d (nm), T, bare exponential, ratio
  0.05  8.6639e-01  4.8455e-01  1.7880
  0.10  5.8775e-01  2.3479e-01  2.5033
  0.20  1.8002e-01  5.5128e-02  3.2656
  0.50  2.5343e-03  7.1355e-04  3.5516
  1.00  1.8103e-06  5.0916e-07  3.5556
  2.00  9.2175e-13  2.5924e-13  3.5556
Entrance density factor, d = 2 nm: 1.3333
Exit density factor, d = 2 nm: 2.6667
Product of the two factors: 3.5556
Thickness for 99 percent of A: 0.3479 nm
2*kappa*d at that thickness: 5.041
Equivalent thinning ln(A)/(2 kappa): 0.0875 nm
Ratio, uniform mass 0.4, d = 3 nm: 3.5556
Lower energy where A = 1: 0.2010 eV
Upper energy where A = 1: 2.7990 eV
Ratio at E = 0.1 eV, d = 2 nm: 0.5156
Ratio for V0 = 4 eV, E = 1 eV, d = 2 nm: 3.0000
Ratio, barrier mass 0.5, electrode mass 1, d = 2 nm: 2.5600
```
